# Random-mixing instability of a quaternary semiconductor alloy and its limits: verification in Python

```python
"""Stability of a zincblende quaternary A_x B_(1-x) C_y D_(1-y).
Result under test: with random mixing and ideal ternary edges the centre
x = y = 1/2 is unstable exactly when |Delta| > 4 kT, where
Delta = G_AC + G_BD - G_AD - G_BC and G_ij is the free energy of binary ij
per cation-anion pair (four bonds). Short-range order raises the threshold;
the tree (quasi-chemical) estimate is 8 ln2 kT.
Energies are in eV, temperatures in K, lengths in nm, stiffness in GPa.
Model inputs are rough round values in the regime of GaInAsSb epitaxy.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge, N_A
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.special import gammaln, xlogy

kB = k_joule / charge
G_AC, G_AD, G_BC, G_BD = -0.80, -0.45, -0.60, -0.35
delta = G_AC + G_BD - G_AD - G_BC
strength = abs(delta)
T_growth, T_use = 800.0, 300.0
# Edge interaction parameters: cation mixing with C or D, anion mixing with A or B
om_C, om_D, om_A, om_B = 0.13, 0.07, 0.18, 0.12
a_AC, a_AD, a_BC, a_BD = 0.57, 0.61, 0.61, 0.65
C11, C12 = 90.0, 45.0


def s(x):
    return xlogy(x, x) + xlogy(1 - x, 1 - x)


def bilinear(x, y, ac, ad, bc, bd):
    return x*y*ac + x*(1-y)*ad + (1-x)*y*bc + (1-x)*(1-y)*bd


def free_energy(x, y, kT, edges=0.0):
    g = bilinear(x, y, G_AC, G_AD, G_BC, G_BD) + kT * (s(x) + s(y))
    g += edges * x * (1-x) * (y*om_C + (1-y)*om_D)
    return g + edges * y * (1-y) * (x*om_A + (1-x)*om_B)


def hessian(f, x, y, h=1e-3):
    xx = (f(x+h, y) - 2*f(x, y) + f(x-h, y)) / h**2
    yy = (f(x, y+h) - 2*f(x, y) + f(x, y-h)) / h**2
    xy = (f(x+h, y+h) - f(x+h, y-h) - f(x-h, y+h) + f(x-h, y-h)) / (4*h*h)
    return np.array([[xx, xy], [xy, yy]])


def lowest(f, x=0.5, y=0.5):
    return np.linalg.eigvalsh(hessian(f, x, y))[0]


# Bond energy of a random zincblende crystal against the bilinear form
rng = np.random.default_rng(7)
L = 50
is_A = rng.random((L, L, L)) < 0.3
is_C = rng.random((L, L, L)) < 0.6
bond_sum = 0.0
for axis in (None, 0, 1, 2):
    nb = is_C if axis is None else np.roll(is_C, 1, axis)
    pair = np.where(is_A, np.where(nb, G_AC, G_AD), np.where(nb, G_BC, G_BD))
    bond_sum += pair.mean() / 4
random_form = bilinear(is_A.mean(), is_C.mean(), G_AC, G_AD, G_BC, G_BD)
assert abs(bond_sum - random_form) < 2e-4  # finite-sample correlations

# Exact number of arrangements against the entropy density
n_sites, n_A = 10**6, 3 * 10**5
log_count = gammaln(n_sites+1) - gammaln(n_A+1) - gammaln(n_sites-n_A+1)
assert abs(log_count / n_sites + s(0.3)) < 2e-5

# Spinodal from numerical curvatures, at the centre and away from it
def numeric_spinodal(x, y):
    return brentq(lambda T: lowest(lambda u, v: free_energy(u, v, kB*T), x, y),
                  20, 2000)

T_centre = strength / (4 * kB)
x_off, y_off = 0.2, 0.6
T_off = strength * np.sqrt(x_off*(1-x_off)*y_off*(1-y_off)) / kB
assert abs(numeric_spinodal(0.5, 0.5) / T_centre - 1) < 1e-4
assert abs(numeric_spinodal(x_off, y_off) / T_off - 1) < 1e-4
grid = np.linspace(0.02, 0.98, 25)
kT_stable, kT_unstable = strength / 3.99, strength / 4.01
assert min(lowest(lambda u, v: free_energy(u, v, kT_stable), x, y)
           for x in grid for y in grid) > 0
assert lowest(lambda u, v: free_energy(u, v, kT_unstable)) < 0
soft = np.linalg.eigh(hessian(lambda u, v: free_energy(u, v, kT_unstable),
                              0.5, 0.5))[1][:, 0]
assert soft[0] * soft[1] > 0.49  # towards AC and BD when delta is negative

# Site-resolved stability: the uniform mode must soften before any ordering mode
n = 4
index = np.arange(n**3).reshape(n, n, n)
coupling = np.zeros((n**3, n**3))
for axis in (None, 0, 1, 2):
    nb = index if axis is None else np.roll(index, 1, axis)
    coupling[index.ravel(), nb.ravel()] += delta / 4
kT_test = strength / 3.5
site_matrix = np.block([[4*kT_test*np.eye(n**3), coupling],
                        [coupling.T, 4*kT_test*np.eye(n**3)]])
modes, vectors = np.linalg.eigh(site_matrix)
assert abs(modes[0] - (4*kT_test - strength)) < 1e-10
assert np.ptp(vectors[:, 0]) < 1e-8 and modes[1] - modes[0] > 0.01

# Separated phases: tanh law against a convex hull found by linear programming
def splitting(ratio):
    return brentq(lambda m: m - np.tanh(ratio*m/4), 1e-3, 1.0)

ratio_demo = 6.0
kT_demo = strength / ratio_demo
m_demo = splitting(ratio_demo)
x_rich = (1 + m_demo) / 2
gain = -strength*m_demo**2/4 + 2*kT_demo*(s(x_rich) + np.log(2))
axis_points = np.arange(0.005, 1.0, 0.01)
X, Y = [q.ravel() for q in np.meshgrid(axis_points, axis_points)]
hull = linprog(free_energy(X, Y, kT_demo), A_eq=np.vstack([np.ones_like(X), X, Y]),
               b_eq=[1, 0.5, 0.5], bounds=(0, None), method="highs")
assert hull.success
used = hull.x > 1e-6
assert abs(hull.fun - free_energy(0.5, 0.5, kT_demo) - gain) < 1e-3*kT_demo
assert np.all(np.abs(np.abs(X[used] - 0.5) - m_demo/2) < 0.016)  # grid spacing
assert np.all(np.abs(X[used] - Y[used]) < 0.021)

# Short-range order: tree criterion against the minimized pair free energy
tree_ratio = 16 * np.arctanh(1 / 3)

def pair_free_energy(x, y, kT):
    boltz = np.exp(-delta / (4*kT))
    p = brentq(lambda q: q*(1-x-y+q) - boltz*(x-q)*(y-q),
               max(0, x+y-1), min(x, y), xtol=1e-15)
    prob = np.array([p, x-p, y-p, 1-x-y+p])
    energy = prob @ np.array([G_AC, G_AD, G_BC, G_BD])
    return energy + kT * (4*np.sum(xlogy(prob, prob)) - 3*(s(x) + s(y)))

pair_ratio = brentq(lambda r: lowest(
    lambda x, y: pair_free_energy(x, y, strength/r)), 4.5, 7)
assert abs(pair_ratio - tree_ratio) < 2e-3  # finite-difference step

# Heat-bath simulation of the true bond lattice, started as pure AC
def simulate(ratio, size=16, warm=1000, keep=3000):
    K = ratio / 16
    cat = np.ones((size, size, size))
    an = np.ones((size, size, size))
    record = []
    for sweep in range(warm + keep):
        field = an + sum(np.roll(an, 1, q) for q in range(3))
        cat = np.where(rng.random(cat.shape) < 1/(1+np.exp(-2*K*field)), 1., -1.)
        field = cat + sum(np.roll(cat, -1, q) for q in range(3))
        an = np.where(rng.random(an.shape) < 1/(1+np.exp(-2*K*field)), 1., -1.)
        if sweep >= warm:
            record.append(abs(cat.mean() + an.mean()) / 2)
    return np.mean(record)

m_sim5, m_sim7 = simulate(5.0), simulate(7.0)
assert m_sim5 < 0.12 and m_sim7 > 0.5

# Non-ideal edges: only averages over opposite edges enter at the centre
om_cat, om_an = (om_C + om_D)/2, (om_A + om_B)/2
edge_part = np.array([[-2*om_cat, delta], [delta, -2*om_an]])
kT_growth = kB * T_growth
numeric_edges = hessian(lambda x, y: free_energy(x, y, kT_growth, 1.0), 0.5, 0.5)
assert np.allclose(numeric_edges, edge_part + 4*kT_growth*np.eye(2), atol=2e-5)
T_edges = -np.linalg.eigvalsh(edge_part)[0] / (4*kB)

# Coherency strain of a (100) modulation, normal strain relaxed numerically
a_mean = bilinear(0.5, 0.5, a_AC, a_AD, a_BC, a_BD)
volume = a_mean**3 / 4
to_eV = 1e9 * 1e-27 / charge
modulus = C11 + C12 - 2*C12**2/C11
eta = np.array([(a_AC+a_AD-a_BC-a_BD)/2, (a_AC+a_BC-a_AD-a_BD)/2]) / a_mean
strain_part = 2 * volume * modulus * to_eV * np.outer(eta, eta)

def elastic(x, y):
    e = bilinear(x, y, a_AC, a_AD, a_BC, a_BD) / a_mean - 1
    if abs(e) < 1e-14:
        return 0.0
    density = lambda r: C11*(2+r*r)/2 + C12*(1+2*r)  # r = normal/in-plane strain
    return volume * to_eV * e*e * minimize_scalar(density).fun

assert np.allclose(hessian(elastic, 0.5, 0.5), strain_part, rtol=1e-4)
exchange_part = np.array([[0, delta], [delta, 0]])
low = lambda matrix: np.linalg.eigvalsh(matrix)[0]
low_strain = low(exchange_part + strain_part)
low_all = low(edge_part + strain_part)
T_all = max(0.0, -low_all / (4*kB))

print(f"Binary energies AC, AD, BC, BD: {G_AC:.2f} {G_AD:.2f} {G_BC:.2f} {G_BD:.2f} eV")
print(f"Exchange energy Delta per pair: {delta:.3f} eV")
print(f"Exchange energy per single bond: {delta/4:.4f} eV")
print(f"Growth temperature: {T_growth:.0f} K; temperature of use: {T_use:.0f} K")
print(f"kT at growth: {kT_growth:.5f} eV")
print(f"Threshold 4kT at growth: {4*kT_growth:.4f} eV")
print(f"Same threshold: {4*kT_growth*charge*N_A/1000:.2f} kJ/mol")
print(f"|Delta|/kT at growth: {strength/kT_growth:.3f}")
print(f"|Delta|/kT at use: {strength/(kB*T_use):.3f}")
print(f"Centre spinodal, ideal edges: {T_centre:.1f} K")
print(f"Spinodal at x={x_off}, y={y_off}: {T_off:.1f} K")
print(f"Centre eigenvalues at growth: {4*kT_growth-strength:.4f} {4*kT_growth+strength:.4f} eV")
print(f"Demonstration ratio |Delta|/kT: {ratio_demo:.1f}")
print(f"Demonstration temperature: {kT_demo/kB:.1f} K")
print(f"Random-mixing splitting m there: {m_demo:.4f}")
print(f"Phase compositions x=y: {x_rich:.4f} and {1-x_rich:.4f}")
print(f"Free-energy change on separation: {1000*gain:.3f} meV per pair")
print(f"Convex-hull value of that change: {1000*(hull.fun-free_energy(.5,.5,kT_demo)):.3f} meV per pair")
print(f"Tree threshold |Delta|/kT: {tree_ratio:.4f}")
print(f"Pair-free-energy threshold |Delta|/kT: {pair_ratio:.4f}")
print(f"Tree spinodal temperature: {strength/(tree_ratio*kB):.1f} K")
print(f"Simulated mean |m| at 5kT: {m_sim5:.3f}; random mixing: {splitting(5):.3f}")
print(f"Simulated mean |m| at 7kT: {m_sim7:.3f}; random mixing: {splitting(7):.3f}")
print("Simulation size: 4096 pairs, 1000 warm-up and 3000 measured sweeps")
print(f"Cation edge parameters with C, D: {om_C:.2f} {om_D:.2f} eV; mean {om_cat:.3f} eV")
print(f"Anion edge parameters with A, B: {om_A:.2f} {om_B:.2f} eV; mean {om_an:.3f} eV")
print(f"Centre spinodal with non-ideal edges: {T_edges:.1f} K")
print(f"Its lowest curvature at growth: {low(edge_part)+4*kT_growth:.4f} eV")
print(f"Lattice parameters AC, AD, BC, BD: {a_AC:.2f} {a_AD:.2f} {a_BC:.2f} {a_BD:.2f} nm")
print(f"Mean lattice parameter: {a_mean:.3f} nm; volume per pair: {volume:.5f} nm^3")
print(f"C11, C12, biaxial modulus M: {C11:.0f} {C12:.0f} {modulus:.1f} GPa")
print(f"Relative lattice change per unit x, y: {eta[0]:.4f} {eta[1]:.4f}")
print(f"Strain term in each curvature: {strain_part[0,0]:.4f} eV")
print(f"Lowest non-entropic curvature, exchange+strain: {low_strain:.4f} eV")
print(f"Lowest non-entropic curvature, exchange+edges+strain: {low_all:.4f} eV")
print(f"Coherent centre spinodal with edges (0 = none): {T_all:.1f} K")
print(f"Its lowest curvature at growth: {low_all+4*kT_growth:.4f} eV")
print(f"Its lowest curvature at use: {low_all+4*kB*T_use:.4f} eV")
print("OK")
```

It prints:

```
Binary energies AC, AD, BC, BD: -0.80 -0.45 -0.60 -0.35 eV
Exchange energy Delta per pair: -0.100 eV
Exchange energy per single bond: -0.0250 eV
Growth temperature: 800 K; temperature of use: 300 K
kT at growth: 0.06894 eV
Threshold 4kT at growth: 0.2758 eV
Same threshold: 26.61 kJ/mol
|Delta|/kT at growth: 1.451
|Delta|/kT at use: 3.868
Centre spinodal, ideal edges: 290.1 K
Spinodal at x=0.2, y=0.6: 227.4 K
Centre eigenvalues at growth: 0.1758 0.3758 eV
Demonstration ratio |Delta|/kT: 6.0
Demonstration temperature: 193.4 K
Random-mixing splitting m there: 0.8586
Phase compositions x=y: 0.9293 and 0.0707
Free-energy change on separation: -3.840 meV per pair
Convex-hull value of that change: -3.837 meV per pair
Tree threshold |Delta|/kT: 5.5452
Pair-free-energy threshold |Delta|/kT: 5.5452
Tree spinodal temperature: 209.3 K
Simulated mean |m| at 5kT: 0.030; random mixing: 0.710
Simulated mean |m| at 7kT: 0.841; random mixing: 0.924
Simulation size: 4096 pairs, 1000 warm-up and 3000 measured sweeps
Cation edge parameters with C, D: 0.13 0.07 eV; mean 0.100 eV
Anion edge parameters with A, B: 0.18 0.12 eV; mean 0.150 eV
Centre spinodal with non-ideal edges: 1049.6 K
Its lowest curvature at growth: -0.0860 eV
Lattice parameters AC, AD, BC, BD: 0.57 0.61 0.61 0.65 nm
Mean lattice parameter: 0.610 nm; volume per pair: 0.05675 nm^3
C11, C12, biaxial modulus M: 90 45 90.0 GPa
Relative lattice change per unit x, y: -0.0656 -0.0656
Strain term in each curvature: 0.2741 eV
Lowest non-entropic curvature, exchange+strain: 0.1000 eV
Lowest non-entropic curvature, exchange+edges+strain: -0.1570 eV
Coherent centre spinodal with edges (0 = none): 455.6 K
Its lowest curvature at growth: 0.1187 eV
Its lowest curvature at use: -0.0536 eV
OK
```
